# Steady Current Through One Oxide Trap and Its Optimal Depth: a program that tests the result

```python
"""Steady current through one oxide trap, and the trap position maximizing it.

Result under test (atomic units, particle current):
  I = 2 GL GR (fL-fR) / (sL GL + sR GR),   sj = 1 + fj
  GL = A exp(-2 kappa x),  GR = B exp(-2 kappa (L-x))
  x* = L/2 + ln(sL A / (sR B)) / (4 kappa)
x: distance of trap from injecting electrode; L: oxide thickness;
kappa: decay constant at the trap level; fL, fR: electrode occupations;
A, B: escape prefactors of a zero-range trap in one dimension.
The trap holds at most one electron, of either spin.
Energies are measured from the trap level.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import j0

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9          # nm
TIME = sc.physical_constants["atomic unit of time"][0]        # s
KB = sc.k / sc.e                                              # eV/K
NANOAMP = sc.e / TIME * 1e9                                   # nA per a.u.

# Rough typical values, regime of a TiN/HfO2/TiN memory cell
thickness_nm, barrier_ev, mass = 4.0, 2.0, 0.20
fermi_ev, bias_v, temperature = 5.0, 0.2, 300.0
hot_temperature = 358.0
relaxation_ev, eps_optical, breakdown_mvcm = 1.0, 4.0, 5.0
cell_side_nm = 100.0

L = thickness_nm / BOHR
phi = barrier_ev / HARTREE
fermi = fermi_ev / HARTREE
bias = bias_v / HARTREE
kappa = np.sqrt(2 * mass * phi)


def prefactor(fermi_energy):
    v, w = np.sqrt(2 * fermi_energy), kappa / mass
    return 4 * kappa * v * w**2 / (v**2 + w**2)


def fermi_function(energy_ev, temp):
    return 1 / (1 + np.exp(energy_ev / (KB * temp)))


def argmax(function, low=0.25 * L, high=0.75 * L, tol=1e-5):
    res = minimize_scalar(lambda x: -np.log(function(x)),
                          bounds=(low, high), method="bounded",
                          options={"xatol": tol})
    return res.x


# ---- Wave propagation through barrier and trap (no rate formula used)
def incident_amplitude(energy, x, fermi_l, fermi_r):
    """Incident amplitude for unit outgoing wave on the right."""
    vl = np.sqrt(2 * (energy + fermi_l) + 0j)
    vr = np.sqrt(2 * (energy + fermi_r) + 0j)
    q = np.sqrt(2 * mass * (phi - energy) + 0j)

    def back(psi, slope, d):
        c, s = np.cosh(q * d), np.sinh(q * d)
        return psi * c - slope * mass / q * s, slope * c - psi * q / mass * s

    psi, slope = back(1.0 + 0j, 1j * vr, L - x)
    slope = slope + 2 * (kappa / mass) * psi      # zero-range trap
    psi, slope = back(psi, slope, x)
    return (psi + slope / (1j * vl)) / 2, vl, vr


def resonance(x, fermi_l, fermi_r):
    """Complex energy with outgoing waves only (secant search)."""
    e0, e1 = 0j, -1e-6j
    f0 = incident_amplitude(e0, x, fermi_l, fermi_r)[0]
    for _ in range(60):
        f1 = incident_amplitude(e1, x, fermi_l, fermi_r)[0]
        step = -f1 * (e1 - e0) / (f1 - f0)
        e0, f0, e1 = e1, f1, e1 + step
        if abs(step) < 1e-14:
            return e1
    raise RuntimeError("resonance search did not converge")


def coherent_current(x, fermi_l, fermi_r):
    """Transmission integrated over the resonance, one spin, full bias."""
    pole = resonance(x, fermi_l, fermi_r)
    half = -pole.imag
    limit = np.arctan(300.0)
    theta = np.linspace(-limit, limit, 801)
    energy = pole.real + half * np.tan(theta)
    a, vl, vr = incident_amplitude(energy, x, fermi_l, fermi_r)
    transmission = vr.real / (vl.real * np.abs(a)**2)
    return trapezoid(transmission * half / np.cos(theta)**2, theta) / (2*np.pi)


other_fermi = 1.0 / HARTREE
A1, B1 = prefactor(fermi), prefactor(other_fermi)
width_error = current_error = 0.0
for x_nm in (1.4, 2.0, 2.5):
    x = x_nm / BOHR
    gl, gr = A1*np.exp(-2*kappa*x), B1*np.exp(-2*kappa*(L - x))
    width = -2 * resonance(x, fermi, other_fermi).imag
    width_error = max(width_error, abs(width / (gl + gr) - 1))
    ratio = coherent_current(x, fermi, other_fermi) / (gl*gr/(gl + gr))
    current_error = max(current_error, abs(ratio - 1))
# Corrections are of relative order exp(-2 kappa x) times 2 kappa x;
# cutting the resonance tails costs 0.2 percent of the current.
assert width_error < 0.01
assert current_error < 0.01
x_wave = argmax(lambda x: coherent_current(x, fermi, other_fermi), tol=1e-4)
x_spinless = L/2 + np.log(A1/B1)/(4*kappa)
assert abs(x_wave - x_spinless) * BOHR < 0.003

# ---- Spin and single occupation: numerical steady state of three states
A = B = prefactor(fermi)


def rates(x):
    return A*np.exp(-2*kappa*x), B*np.exp(-2*kappa*(L - x))


def master_current(gl, gr, in_l, out_l, in_r, out_r):
    fill = gl*in_l + gr*in_r
    empty = gl*out_l + gr*out_r
    scale = fill + empty
    matrix = np.array([[-2*fill, empty, empty],
                       [fill, -empty, 0.0],
                       [fill, 0.0, -empty]]) / scale
    matrix[0] = 1.0                                # normalization
    p = np.linalg.solve(matrix, [1.0, 0.0, 0.0])
    return 2*p[0]*gl*in_l - (p[1] + p[2])*gl*out_l


def occupations(temp):
    return (fermi_function(-bias_v/2, temp), fermi_function(bias_v/2, temp))


def closed_optimum(temp):
    fl, fr = occupations(temp)
    sl, sr = 1 + fl, 1 + fr
    place = L/2 + np.log(sl*A/(sr*B))/(4*kappa)
    top = (fl - fr)*np.sqrt(A*B/(sl*sr))*np.exp(-kappa*L)
    return place, top


fL, fR = occupations(temperature)
sL, sR = 1 + fL, 1 + fR


def current(x):
    return master_current(*rates(x), fL, 1 - fL, fR, 1 - fR)


for x in (0.3*L, 0.5*L, 0.7*L):
    gl, gr = rates(x)
    formula = 2*gl*gr*(fL - fR)/(sL*gl + sR*gr)
    assert abs(current(x)/formula - 1) < 1e-8
x_star, i_max = closed_optimum(temperature)
x_numeric = argmax(current)
assert abs(x_numeric - x_star) < 1e-3
assert abs(current(x_numeric)/i_max - 1) < 1e-7
left = brentq(lambda x: current(x) - i_max/2, 0.2*L, x_numeric)
right = brentq(lambda x: current(x) - i_max/2, x_numeric, 0.8*L)
fwhm = np.arccosh(2.0)/kappa
assert abs((right - left)/fwhm - 1) < 1e-6
GL, GR = rates(x_star)
width_ev = (GL + GR)*HARTREE
assert width_ev < 0.01*KB*temperature

# ---- Neglected effects, sized for the same cell
field = bias/L


def tilted_current(x):
    """Barrier tilted, trap level tied to the local oxide band edge."""
    def action(distance, sign):
        return quad(lambda u: np.sqrt(2*mass*(phi + sign*field*u)),
                    0, distance)[0]
    level = bias_v*(0.5 - x/L)
    fl = fermi_function(level - bias_v/2, temperature)
    fr = fermi_function(level + bias_v/2, temperature)
    return master_current(A*np.exp(-2*action(x, 1)),
                          B*np.exp(-2*action(L - x, -1)),
                          fl, 1 - fl, fr, 1 - fr)


tilt_shift = argmax(tilted_current) - x_star
tilt_estimate = -(bias/phi)*(L/16 + 1/(8*kappa))
assert abs(tilt_shift/tilt_estimate - 1) < 0.10    # first order in bias/phi

# Transverse Fourier transform of exp(-r)/r at height 1, wavenumber 1
transform = quad(lambda p: 2*np.pi*p*j0(p)*np.exp(-np.hypot(p, 1))
                 / np.hypot(p, 1), 0, 40, limit=200)[0]
assert abs(transform/(2*np.pi*np.exp(-np.sqrt(2))/np.sqrt(2)) - 1) < 1e-6

k_fermi = np.sqrt(2*fermi)
q_grid = np.linspace(0, k_fermi, 4001)
kappa_q = np.sqrt(kappa**2 + q_grid**2)
v_q = np.sqrt(np.maximum(k_fermi**2 - q_grid**2, 0))
w_q = kappa_q/mass


def rate_3d(distance):
    flux = 4*v_q*w_q**2/(v_q**2 + w_q**2)*np.exp(-2*kappa_q*distance)
    return trapezoid(kappa*q_grid/kappa_q**2*flux, q_grid)


def current_3d(x):
    return master_current(rate_3d(x), rate_3d(L - x), fL, 1-fL, fR, 1-fR)


x_3d = argmax(current_3d)
factor_3d = current_3d(x_3d)/i_max

# Lattice relaxation: Gaussian (classical phonon) broadening of each hop.
# Tunnelling exponents are held at the trap level, so the optimum stays put;
# with exponents at the actual entry and exit energies it moves about
# 0.05 nm towards the exit.
e_grid = np.linspace(-4, 4, 16001)
variance = 2*relaxation_ev*KB*temperature


def hop_factors(mu):
    occ = fermi_function(e_grid - mu, temperature)
    norm = np.sqrt(2*np.pi*variance)
    g_in = np.exp(-(e_grid - relaxation_ev)**2/(2*variance))/norm
    g_out = np.exp(-(e_grid + relaxation_ev)**2/(2*variance))/norm
    return trapezoid(occ*g_in, e_grid), trapezoid((1 - occ)*g_out, e_grid)


hops = hop_factors(bias_v/2) + hop_factors(-bias_v/2)


def relaxed_current(x):
    return master_current(*rates(x), *hops)


x_relaxed = argmax(relaxed_current)
factor_relaxed = relaxed_current(x_relaxed)/i_max

# Direct tunnelling without the trap, both spins, all transverse waves
t_direct = (4*v_q*w_q/(v_q**2 + w_q**2))**2*np.exp(-2*kappa_q*L)
direct_density = 2*bias/(2*np.pi)*trapezoid(q_grid*t_direct, q_grid)/(2*np.pi)
direct_cell = direct_density*(cell_side_nm/BOHR)**2

image_ev = np.log(2)/(eps_optical*L)*HARTREE       # midway; larger near electrodes
image_factor = np.exp(kappa*L*(1 - np.sqrt(1 - image_ev/barrier_ev)))
mass_factor = np.exp(-kappa*L*(np.sqrt(1.1) - 1))
x_hot, i_hot = closed_optimum(hot_temperature)
field_mvcm = bias_v/thickness_nm*10


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (rough typical values)")
show("oxide thickness", thickness_nm, "nm")
show("barrier above trap level", barrier_ev, "eV")
show("oxide mass / electron mass", mass)
show("electrode Fermi energy above band bottom", fermi_ev, "eV")
show("bias", bias_v, "V")
show("temperature", temperature, "K")
print("TESTS, unequal electrodes (Fermi energies 5 and 1 eV)")
show("largest relative error of level width", width_error, "", 2)
show("largest relative error of current", current_error, "", 2)
show("optimum from wave propagation", x_wave*BOHR, "nm")
show("optimum from spinless formula", x_spinless*BOHR, "nm")
print("WORKED EXAMPLE, equal electrodes")
show("kappa", kappa/BOHR, "1/nm")
show("kappa times thickness", kappa*L)
show("escape prefactor A = B", A/TIME, "1/s")
show("occupation f_L", fL)
show("occupation f_R", fR)
show("shift of optimum from middle", (x_star - L/2)*BOHR, "nm", 3)
show("full-bias limit ln2/(4 kappa)", np.log(2)/(4*kappa)*BOHR, "nm", 3)
show("optimal depth x*", x_star*BOHR, "nm")
show("optimal depth x*, converted", x_star*BOHR*10, "angstrom")
show("Gamma_L at x*", GL/TIME, "1/s")
show("Gamma_R at x*", GR/TIME, "1/s")
show("level width at x*", width_ev, "eV", 3)
show("thermal energy kT", KB*temperature, "eV")
show("maximum current", i_max*NANOAMP, "nA")
show("current for trap in the middle", current(L/2)*NANOAMP, "nA")
show("current for trap at 1 nm, level width neglected", current(1/BOHR)*NANOAMP, "nA")
show("full width at half maximum", fwhm*BOHR, "nm")
print("NEGLECTED EFFECTS")
show("tilt: shift of optimum", tilt_shift*BOHR, "nm", 3)
show("tilt: first-order estimate", tilt_estimate*BOHR, "nm", 3)
show("3D spreading: current factor", factor_3d, "", 3)
show("3D spreading: shift of optimum", (x_3d - x_star)*BOHR, "nm", 2)
show("relaxation energy (rough)", relaxation_ev, "eV")
show("relaxation: current factor", factor_relaxed, "", 3)
show("relaxation: shift of optimum, exponents held at trap level", (x_relaxed-x_star)*BOHR, "nm", 2)
show("optical permittivity (rough)", eps_optical)
show("image force: mid-oxide lowering", image_ev, "eV", 3)
show("image force: current factor, exponent only, mid-oxide lowering throughout (underestimate)", image_factor, "", 3)
show("mass 10 percent larger: factor, exponent only", mass_factor, "", 3)
show("cell side for direct tunnelling", cell_side_nm, "nm")
show("direct current through whole cell", direct_cell*NANOAMP, "nA", 3)
show("hot operation temperature", hot_temperature, "K")
show("hot: optimal depth", x_hot*BOHR, "nm")
show("hot: maximum current, elastic, only occupations changed", i_hot*NANOAMP, "nA")
show("oxide field", field_mvcm, "MV/cm", 3)
show("breakdown field (rough)", breakdown_mvcm, "MV/cm", 2)
print("verified")
```

It prints:

```
INPUTS (rough typical values)
oxide thickness: 4 nm
barrier above trap level: 2 eV
oxide mass / electron mass: 0.2
electrode Fermi energy above band bottom: 5 eV
bias: 0.2 V
temperature: 300 K
TESTS, unequal electrodes (Fermi energies 5 and 1 eV)
largest relative error of level width: 0.00097
largest relative error of current: 0.0031
optimum from wave propagation: 2.038 nm
optimum from spinless formula: 2.038 nm
WORKED EXAMPLE, equal electrodes
kappa: 3.24 1/nm
kappa times thickness: 12.96
escape prefactor A = B: 1.146e+16 1/s
occupation f_L: 0.9795
occupation f_R: 0.02047
shift of optimum from middle: 0.0511 nm
full-bias limit ln2/(4 kappa): 0.0535 nm
optimal depth x*: 2.051 nm
optimal depth x*, converted: 20.51 angstrom
Gamma_L at x*: 1.934e+10 1/s
Gamma_R at x*: 3.752e+10 1/s
level width at x*: 3.74e-05 eV
thermal energy kT: 0.02585 eV
maximum current: 2.912 nA
current for trap in the middle: 2.76 nA
current for trap at 1 nm, level width neglected: 0.006413 nA
full width at half maximum: 0.4064 nm
NEGLECTED EFFECTS
tilt: shift of optimum: -0.0297 nm
tilt: first-order estimate: -0.0289 nm
3D spreading: current factor: 0.0748
3D spreading: shift of optimum: -0.0033 nm
relaxation energy (rough): 1 eV
relaxation: current factor: 5.5e-05
relaxation: shift of optimum, exponents held at trap level: -6.2e-08 nm
optical permittivity (rough): 4
image force: mid-oxide lowering: 0.0624 eV
image force: current factor, exponent only, mid-oxide lowering throughout (underestimate): 1.23
mass 10 percent larger: factor, exponent only: 0.531
cell side for direct tunnelling: 100 nm
direct current through whole cell: 0.000198 nA
hot operation temperature: 358 K
hot: optimal depth: 2.049 nm
hot: maximum current, elastic, only occupations changed: 2.797 nA
oxide field: 0.5 MV/cm
breakdown field (rough): 5 MV/cm
verified
```
